\section{Density of states of an isotropic parabolic band edge}

Near a band edge at energy $E_c$ with isotropic effective mass $m$, the number of one-electron states per unit volume and unit energy is
\begin{equation}
g(E)=\frac{1}{2\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}(E-E_c)^{1/2},\qquad E>E_c ,
\label{eq:result}
\end{equation}
and $g(E)=0$ for $E<E_c$. This page derives the formula by counting the states in a cube and letting the cube grow. The count is done for periodic boundaries and for hard walls, and both give the same limit.

\subsection{Premises and conventions}

\begin{itemize}
\item The electrons are independent. Each state is a product of a spin state and an envelope function $F(\mathbf r)$ in a cube of edge $L$ and volume $V=L^3$.
\item The envelope obeys the effective-mass equation with constant $m>0$,
\begin{equation}
-\frac{\hbar^2}{2m}\nabla^2F=(E-E_c)\,F .
\label{eq:ema}
\end{equation}
\item The energy does not depend on spin, so each envelope supplies two states. All densities below include this factor of 2.
\item There is one band edge of this kind. For several equivalent edges (valleys), the densities of the separate edges add.
\item The boundary condition is either periodic, meaning that $F$ and its first derivatives match on opposite faces, or hard-wall, meaning that $F=0$ on every face.
\end{itemize}

Let $\mathcal N_L(E)$ be the number of states with energy at most $E$, divided by $L^3$. The two functions to be found are
\begin{equation}
N(E)=\lim_{L\to\infty}\mathcal N_L(E),\qquad g(E)=\frac{dN}{dE}.
\label{eq:def}
\end{equation}
The order of these operations matters. In a finite cube the levels are discrete, so $\mathcal N_L(E)$ is a staircase whose derivative is zero between the steps. The limit is therefore taken first, at fixed $E$, and the derivative second.

\subsection{Step 1: the allowed wavevectors}

\textbf{Periodic boundaries.} The plane waves
\begin{equation}
F=e^{i\mathbf k\cdot\mathbf r},\qquad \mathbf k=\frac{2\pi}{L}(n_1,n_2,n_3),\qquad n_i=0,\pm1,\pm2,\dots
\label{eq:pbc}
\end{equation}
satisfy the boundary condition, because a shift by $L$ along an axis multiplies $F$ by $e^{2\pi i n_i}=1$.

\textbf{Hard walls.} With the cube occupying $0\le x,y,z\le L$, the standing waves
\begin{equation}
F=\sin(k_1x)\sin(k_2y)\sin(k_3z),\qquad k_i=\frac{\pi n_i}{L},\qquad n_i=1,2,3,\dots
\label{eq:hw}
\end{equation}
vanish on every face. The value $n_i=0$ gives $F=0$ everywhere, which is no state. Reversing the sign of an $n_i$ changes only the sign of $F$, which is the same state. Hence only positive integers are counted.

In both cases $\nabla^2F=-k^2F$ with $k^2=k_1^2+k_2^2+k_3^2$, and equation \eqref{eq:ema} gives
\begin{equation}
E=E_c+\frac{\hbar^2k^2}{2m}.
\label{eq:disp}
\end{equation}

No state is missing from these lists. By Fourier's theorem, each of the two sets is a complete orthogonal set for square-integrable functions on the cube. The operator in \eqref{eq:ema} is self-adjoint under either boundary condition, so an eigenfunction with an energy outside the list would be orthogonal to every member of the set. Completeness would then force it to vanish.

Counting states up to energy $E$ is now the same as counting the allowed wavevectors with length at most $k$, where $k$ and $E$ are linked by \eqref{eq:disp}.

\subsection{Step 2: counting with periodic boundaries}

Fix $k>0$ and set $R=kL/2\pi$. The number of allowed wavevectors, $M_p$, is the number of integer triples $\mathbf n$ with $|\mathbf n|\le R$.

Centre a unit cube on each such triple. The cubes overlap at most on their faces, so their total volume equals $M_p$. No point of a unit cube is farther than $\sqrt3/2$ from its centre, and this has two consequences:

\begin{itemize}
\item Every cube lies inside the ball of radius $R+\sqrt3/2$.
\item Every point of the ball of radius $R-\sqrt3/2$ lies in one of the cubes. Rounding its coordinates to the nearest integers moves it by at most $\sqrt3/2$, so the resulting centre satisfies $|\mathbf n|\le R$.
\end{itemize}

Comparing volumes gives, for $R>\sqrt3/2$,
\begin{equation}
\frac{4\pi}{3}\left(R-\frac{\sqrt3}{2}\right)^3\le M_p\le\frac{4\pi}{3}\left(R+\frac{\sqrt3}{2}\right)^3 .
\label{eq:mp}
\end{equation}
Now multiply by 2 for spin, divide by $L^3$ and insert $R=kL/2\pi$. The prefactor becomes
\begin{equation}
2\cdot\frac{4\pi}{3}\cdot\frac{k^3}{(2\pi)^3}=\frac{k^3}{3\pi^2},
\label{eq:pref}
\end{equation}
and therefore
\begin{equation}
\frac{k^3}{3\pi^2}\left(1-\frac{\sqrt3\,\pi}{kL}\right)^3\le\frac{2M_p}{L^3}\le\frac{k^3}{3\pi^2}\left(1+\frac{\sqrt3\,\pi}{kL}\right)^3 .
\label{eq:pbound}
\end{equation}

Equation \eqref{eq:pref} contains the rule that states, with both spins counted, fill $\mathbf k$ space with density $V/(4\pi^3)$: it is this density, divided by $V$ and multiplied by the volume of a ball of radius $k$.

\subsection{Step 3: counting with hard walls}

Set $R'=kL/\pi$, which is twice the $R$ of Step 2. The number of allowed wavevectors, $M_h$, is the number of triples of positive integers with $|\mathbf n|\le R'$.

This time attach to each triple the unit cube $n_i-1\le x_i\le n_i$, which has $\mathbf n$ as its outermost corner. The total volume is again the number of triples. Two comparisons follow:

\begin{itemize}
\item Every point of an attached cube has non-negative coordinates and satisfies $|\mathbf x|\le|\mathbf n|\le R'$. The cubes therefore fit into one octant of the ball of radius $R'$.
\item Take a point with positive coordinates and $|\mathbf x|\le R'-\sqrt3$. Rounding each coordinate up moves it by at most $\sqrt3$, so the triple reached satisfies $|\mathbf n|\le R'$. The point is therefore covered by an attached cube.
\end{itemize}

One octant of a ball of radius $R'$ has volume $\pi R'^3/6$. Hence, for $R'>\sqrt3$,
\begin{equation}
\frac{\pi}{6}\left(R'-\sqrt3\right)^3\le M_h\le\frac{\pi}{6}R'^3 .
\label{eq:mh}
\end{equation}
Multiplying by 2, dividing by $L^3$ and inserting $R'=kL/\pi$ gives
\begin{equation}
\frac{k^3}{3\pi^2}\left(1-\frac{\sqrt3\,\pi}{kL}\right)^3\le\frac{2M_h}{L^3}\le\frac{k^3}{3\pi^2}.
\label{eq:hbound}
\end{equation}

The prefactor agrees with that of Step 2 because two changes cancel. The spacing of allowed values along each axis is halved, which makes the points eight times denser. Only one octant is counted, which divides the available volume by eight.

\subsection{Step 4: the large-volume limit}

Keep $k$ fixed and let $L\to\infty$. The term $\sqrt3\,\pi/(kL)$ tends to zero, so the outer members of \eqref{eq:pbound} and of \eqref{eq:hbound} all tend to $k^3/(3\pi^2)$. The counts between them must do the same:
\begin{equation}
N=\frac{k^3}{3\pi^2}\qquad\text{for both boundary conditions.}
\label{eq:Nk}
\end{equation}

\subsection{Step 5: from wavevector to energy}

For $E>E_c$, equation \eqref{eq:disp} gives $k=\sqrt{2m(E-E_c)}/\hbar$. Inserting this in \eqref{eq:Nk} yields
\begin{equation}
N(E)=\frac{1}{3\pi^2}\left(\frac{2m}{\hbar^2}\right)^{3/2}(E-E_c)^{3/2}.
\label{eq:NE}
\end{equation}
For $E<E_c$ there are no states, because $k^2$ cannot be negative. Differentiating \eqref{eq:NE} brings down a factor $3/2$, which turns $1/(3\pi^2)$ into $1/(2\pi^2)$ and lowers the exponent to $1/2$. This is equation \eqref{eq:result}.

Two equivalent forms follow by substitution:
\begin{equation}
g(E)=\frac{mk}{\pi^2\hbar^2}=\frac{3}{2}\,\frac{N(E)}{E-E_c}.
\label{eq:forms}
\end{equation}

The first form can also be reached by a shell argument. A shell of radius $k$ and thickness $dk$ has volume $4\pi k^2\,dk$. It contributes $2\cdot4\pi k^2\,dk/(2\pi)^3=k^2\,dk/\pi^2$ to $N$. From \eqref{eq:disp}, $dk/dE=m/(\hbar^2k)$, and the product is $mk/(\pi^2\hbar^2)$.

For a fixed energy window from $E_1$ to $E_2$, subtracting two values of $N$ gives
\begin{equation}
N(E_2)-N(E_1)=\int_{E_1}^{E_2}g(E)\,dE .
\label{eq:window}
\end{equation}
This is the sense in which $g$ counts states.

\subsection{Step 6: from states to carriers}

In thermal equilibrium at temperature $T$ and chemical potential $\mu$, a state of energy $E$ has mean occupation
\begin{equation}
f(E)=\frac{1}{e^{(E-\mu)/k_BT}+1}.
\label{eq:fd}
\end{equation}
The parabolic relation is used here at all energies above $E_c$. Since $f\to0$ at high energy, the occupation of a level $E_j$ can be written as $f(E_j)=\int_{E_j}^{\infty}(-f')\,dE$. Summing over all states and dividing by the volume gives
\begin{equation}
\frac{1}{L^3}\sum_jf(E_j)=\int_{E_c}^{\infty}\bigl(-f'(E)\bigr)\,\mathcal N_L(E)\,dE .
\label{eq:sum}
\end{equation}

For all $L$ above some fixed $L_0$, the upper bounds of Steps 2 and 3 give $\mathcal N_L\le(k+\sqrt3\,\pi/L_0)^3/(3\pi^2)$. This bound grows as a power of the energy while $-f'$ decays exponentially, so their product is integrable. By the dominated convergence theorem, $\mathcal N_L$ may be replaced by its limit $N$ under the integral. Integration by parts has no boundary terms, because $N(E_c)=0$ and $fN\to0$ at high energy. The electron density is therefore
\begin{equation}
n=\int_{E_c}^{\infty}g(E)f(E)\,dE .
\label{eq:n}
\end{equation}

With $x=(E-E_c)/k_BT$ and $\eta=(\mu-E_c)/k_BT$ this becomes
\begin{equation}
n=N_c\,\frac{2}{\sqrt\pi}\int_0^\infty\frac{\sqrt x\,dx}{e^{x-\eta}+1},\qquad N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2}.
\label{eq:nc}
\end{equation}

A bound on the integral gives the dilute limit. Put $y=e^{\eta-x}$. The occupation is $y/(1+y)$, which lies between $y-y^2$ and $y$ for every $y>0$. Since $\int_0^\infty\sqrt x\,e^{-x}dx=\sqrt\pi/2$, and the same integral with $e^{-2x}$ is smaller by a factor $2^{3/2}$,
\begin{equation}
N_ce^{\eta}\left(1-\frac{e^{\eta}}{2^{3/2}}\right)<n<N_ce^{\eta}.
\label{eq:dilute}
\end{equation}
Thus $n/(N_ce^\eta)\to1$ as $\eta\to-\infty$.

At zero temperature the states up to the Fermi energy $E_F$ are full and the others are empty. For $E_F>E_c$, equation \eqref{eq:Nk} then gives
\begin{equation}
n=N(E_F)=\frac{k_F^3}{3\pi^2},\qquad k_F=(3\pi^2n)^{1/3}.
\label{eq:kf}
\end{equation}

\subsection{Numerical illustration: a compensated contact layer}

Consider a model n-type semiconductor contact layer at zero temperature. It has an assumed donor density $N_D=$ 0.06 $\mathrm{nm^{-3}}$, an assumed acceptor density $N_A=$ 0.01 $\mathrm{nm^{-3}}$ and an assumed effective mass of 0.25 $m_0$, where $m_0$ is the free-electron mass. All dopants are taken as ionised, there are no holes, and the single parabolic edge is taken to hold up to $E_F$. Charge neutrality then gives
\begin{equation}
n=N_D-N_A .
\label{eq:neutral}
\end{equation}

The electron density is 0.0500 $\mathrm{nm^{-3}}$, and \eqref{eq:kf} gives $k_F=$ 1.14 $\mathrm{nm^{-1}}$. The Fermi energy follows from \eqref{eq:disp} and the density of states from \eqref{eq:forms}. For comparison, the second row repeats the calculation with $m=m_0$ at the same electron density.

\begin{center}
\begin{tabular}{lcc}
Mass & $E_F-E_c$ (eV) & $g(E_F)$ ($\mathrm{eV^{-1}\,nm^{-3}}$)\\
\hline
0.25 $m_0$ & 0.198 & 0.379\\
$m_0$ & 0.0495 & 1.52
\end{tabular}
\end{center}

The wavenumber $k_F$ is the same in both rows, because \eqref{eq:kf} does not contain the mass. At fixed $k_F$ the Fermi energy is proportional to $1/m$ and $g(E_F)$ is proportional to $m$. The free-electron row therefore has the lower Fermi energy and the higher density of states.

To see $g$ as a count, take the window of 10 meV just below $E_F$ in the layer with mass 0.25 $m_0$. Equation \eqref{eq:window} gives 0.00374 states per $\mathrm{nm^3}$. The product of $g(E_F)$ and the window width is 0.00379 per $\mathrm{nm^3}$. The product is the larger of the two because $g$ rises with energy across the window.

Finally, let the layer material fill a hard-walled cube with an assumed edge of 1000 nm. By \eqref{eq:hbound}, the number of states up to this $E_F$ lies below the large-volume value by at most 1.43 per cent.